Spin-rotation and dipolar Hamiltonian of a freely rotating diatomic

1. Premises and conventions

I take a rigid homonuclear diatomic with two spin-1/2 nuclei, in a closed-shell electronic state of symmetry ¹Σg⁺, rotating freely in a static field B₀ along z. The bond has the fixed length r and lies along the unit vector n, at the polar angle θ from z. Angular momenta are in units of ħ: I₁ and I₂ for the nuclei, I = I₁ + I₂ for their sum, and J for the rotation. The symbols I² and J² denote squared vector operators, with eigenvalues I(I+1) and J(J+1). The indexes a, b, k are Cartesian and are summed when repeated. I abbreviate

X = I·J,   K = (2J−1)(2J+3) = 4J(J+1) − 3.

The rotational energy is hB_r J(J+1), and its eigenfunctions are the normalised spherical harmonics Y_Jm(n), with m = m_J. Exchange of the nuclei reverses n and multiplies Y_Jm by (−1)^J. The Pauli principle therefore pairs the nuclear triplet I = 1 with odd J (ortho states) and the singlet I = 0 with even J (para states).

My model contains three magnetic interactions. The first is the Zeeman energy of the nuclear moment γħI and the rotational moment γ_J ħJ:

H_Z = −hν_I I_z − hν_J J_z,   ν_I = γB₀/2π,   ν_J = γ_J B₀/2π.   (1)

The second comes from the field that the rotating charges produce at a nucleus, which I assume to be linear in J. Axial symmetry allows it the form λ⊥[J − n(n·J)] + λ∥ n(n·J). The rotor has no angular momentum about its own axis, so n·J = 0 and the field is λ⊥J. The two nuclei are equivalent and see the same field, which gives

H_SR = −γħλ⊥ (I₁ + I₂)·J = −hc I·J,   c = γλ⊥/2π.   (2)

Thus c is a frequency, and positive c favours parallel I and J.

The third is the interaction of two point dipoles:

H_D = hD [I₁·I₂ − 3(I₁·n)(I₂·n)],   D = μ₀γ²ħ²/(4πh r³).   (3)

For spin 1/2 the square of any component is 1/4. Squaring I and I·n then gives I₁·I₂ = I²/2 − 3/4 and (I₁·n)(I₂·n) = (I·n)²/2 − 1/4. The constants cancel in (3), leaving

H_D = −(hD/2) [3(I·n)² − I²].   (4)

All the nuclear spin terms vanish on the singlet, so from here on I take I = 1 and J ≥ 1.

The terms (1) and (2) commute with J² and keep their form within a rotational level. The term (4) is quadratic in n and connects J with J and J ± 2. I assume that the three interactions are small compared with the separation of these levels. First-order degenerate perturbation theory then replaces H_D by its block within one level. Leaving out the constant rotational energy and defining d = D/5, I want to prove that

H/h = −ν_I I_z − ν_J J_z − c I·J + (5d/K) [3(I·J)² + (3/2) I·J − I²J²],   (5)

and that the orientation average in the state Y_Jm is

⟨3cos²θ − 1⟩ = 2[J(J+1) − 3m_J²]/K.   (6)

2. Route A: operator equivalents in the uncoupled basis

On this route I prove (6) first and build (5) from it. I start from the recurrence of the spherical harmonics,

cosθ Y_ℓm = A(ℓ+1) Y_(ℓ+1)m + A(ℓ) Y_(ℓ−1)m,   A(ℓ)² = (ℓ² − m²)/(4ℓ² − 1).

The mean of cos²θ is the squared norm of cosθ Y_ℓm. The two terms on the right are orthogonal, so at ℓ = J

⟨cos²θ⟩ = A(J+1)² + A(J)² = [2J(J+1) − 2m² − 1]/K.

I multiply by 3 and subtract 1 = [4J(J+1) − 3]/K. The numerator becomes 2J(J+1) − 6m², which proves (6).

Next I separate the spin and the orientation in (4):

3(I·n)² − I² = 3 I_a I_b Q_ab,   Q_ab = n_a n_b − δ_ab/3.   (7)

The tensor Q is symmetric and traceless, so its five independent components form an irreducible tensor of rank 2 under rotations of the rotor. The same holds for

T_ab = (J_a J_b + J_b J_a)/2 − δ_ab J²/3.

By the Wigner–Eckart theorem, the matrix elements of each tensor within one level are the same Clebsch–Gordan coefficients multiplied by one reduced matrix element. For J ≥ 1 the tensor T does not vanish, so within the level Q_ab = κT_ab, with κ independent of the component and of the magnetic quantum numbers.

One diagonal element fixes κ. I have 3Q_zz = 3cos²θ − 1, whose mean is (6), and 3T_zz = 3J_z² − J², whose mean is 3m² − J(J+1). Their ratio is κ = −2/K. Within the level, (4) and (7) therefore give

H_D = (hD/K) 3 I_a I_b T_ab = (hD/K) [(3/2) I_a I_b (J_a J_b + J_b J_a) − I²J²].   (8)

It remains to write the two orderings in terms of X. Spin operators commute with rotor operators, so the first is

I_a I_b J_a J_b = (I_a J_a)(I_b J_b) = X².

In the second I use J_b J_a = J_a J_b − iε_abk J_k, together with ε_abk I_a I_b = iI_k, which is the commutation rule for I. These give

I_a I_b J_b J_a = X² − i(iI_k)J_k = X² + X.

The bracket in (8) is thus (3/2)(2X² + X) − I²J², and

H_D = (hD/K) [3X² + (3/2)X − I²J²].   (9)

Adding (1) and (2) and putting D = 5d gives (5). The term (3/2)X has come from the commutators in a contraction of two rank-2 tensors, so it belongs to the dipolar interaction and is separate from the term −cX.

3. Route B: vector fields on the sphere in the coupled basis

On this route I construct the eigenfunctions, compute their dipolar energies as integrals, and recover the operator from its eigenvalues. Equation (6) comes last, as a consequence.

I represent a triplet state by a complex three-component vector ψ, on which the spin acts as I_a ψ = i e_a × ψ, where e_a is a Cartesian unit vector. The state m_I = 0 is then e_z. Applying I·n twice gives

(I·n)²ψ = −n × (n × ψ) = ψ − n(n·ψ).

Let P be the projector on the bond direction, Pψ = n(n·ψ). Since (I·n)² = 1 − P and I² = 2, equation (4) becomes

H_D = (hD/2)(3P − 1).   (10)

A state of spin and rotation together is a vector field ψ(n) on the unit sphere. By (10), its mean dipolar energy is (hD/2)(3w − 1), where

w = ∫|n·ψ|² dΩ / ∫|ψ|² dΩ

is the fraction of its norm that lies in the radial component.

The total angular momentum F = I + J generates rotations that turn the argument and the components of the field together. To construct its eigenfunctions I take a scalar harmonic Y = Y_FM and extend it off the sphere with an auxiliary position vector x = ρn. Writing ∇ₛ for the gradient along the sphere, I define three fields, each evaluated at ρ = 1:

U = ∇(ρ^F Y) = F nY + ∇ₛY,
V = x × ∇(ρ^F Y) = n × ∇ₛY,
W = ∇(ρ^(−F−1) Y) = −(F+1) nY + ∇ₛY.

The operations that produce them commute with rotations, so each field has the quantum numbers F and M of Y. The fields U and V require F ≥ 1, while W exists for F ≥ 0.

To find J, I use the fact that a homogeneous harmonic function of degree ℓ or −ℓ−1 reduces on the sphere to a spherical harmonic of degree ℓ. Both ρ^F Y and ρ^(−F−1) Y are harmonic, and so are their Cartesian derivatives. The components of U have degree F − 1, so U has J = F − 1. The components of W have degree −F−2, so W has J = F + 1. The operator x × ∇ is i times the rotational angular momentum and preserves the degree, so V has J = F.

A given level J therefore contains U with F = J + 1, V with F = J, and W with F = J − 1. Their multiplicities add up to (2J+3) + (2J+1) + (2J−1) = 3(2J+1), the dimension of the level, so they form a basis. The operator H_D commutes with F, and each pair F, M occurs once in the level. Its block is therefore diagonal in this basis.

For the norms, integration by parts on the sphere gives ∫|∇ₛY|² dΩ = F(F+1). The radial and tangential parts are perpendicular at each point, so their squared norms add. The squared norm of U is F(2F+1), of which the radial part is F·F. The field V has no radial part. The squared norm of W is (F+1)(2F+1), of which the radial part is (F+1)². The radial fractions are thus F/(2F+1), 0 and (F+1)/(2F+1).

In the same basis X is diagonal, with eigenvalue [F(F+1) − J(J+1) − 2]/2. Expressing everything through J, and writing e = (3w − 1)/2 for the dipolar energy in units of hD, I obtain

F = J + 1:   X = J,   w = (J+1)/(2J+3),   e = J/[2(2J+3)];
F = J:   X = −1,   w = 0,   e = −1/2;
F = J − 1:   X = −(J+1),   w = J/(2J−1),   e = (J+1)/[2(2J−1)].   (11)

The three values of X are distinct. The block of H_D/hD is therefore equal, as an operator, to the quadratic in X that passes through the three points (X, e), and I find it by Newton's divided differences. The slope between X = −1 and X = J is 3/[2(2J+3)]. The slope between X = −(J+1) and X = −1 is −3/[2(2J−1)]. Their difference, divided by the full span 2J + 1, is 3/K. Hence

e = −1/2 + 3(X+1)/[2(2J+3)] + 3(X+1)(X−J)/K
  = [3X² + (3/2)X − 2J(J+1)]/K.   (12)

Within the level, 2J(J+1) is the value of I²J². An operator identity holds in any basis, so I can add (1) and (2) although the Zeeman term need not conserve F. With D = 5d the sum is (5).

To obtain (6) I evaluate (12) in the state ψ = e_z Y_Jm. Here n·ψ = cosθ Y_Jm, so (10) makes the mean of e equal to ⟨3cos²θ − 1⟩/2. With X = I_z J_z + (I₊J₋ + I₋J₊)/2 and m_I = 0, the mean of X is zero, and the mean of X² is

‖Xψ‖² = (1/2)[J(J+1) − m(m−1)] + (1/2)[J(J+1) − m(m+1)] = J(J+1) − m².

The mean of (12) is then [J(J+1) − 3m²]/K, and doubling it gives (6).

These fields also give the element that the projection on one level discards. At equal F and M, the radial parts of U and W have the overlap −F(F+1). Dividing by the two norms and using (10), I find a coupling between J = F − 1 and J = F + 1 of magnitude

(3hD/2) √[F(F+1)]/(2F+1).   (13)

4. The level J = 1 and its multiplet

As a model of ortho-H₂ in J = 1, I assume c = 114 kHz, d = 58 kHz and B_r = 1800 GHz. All numerical results below belong to this model. Here K = 5, and (5) reduces to

H/h = −ν_I I_z − ν_J J_z − cX + d[3X² + (3/2)X − 4].   (14)

In zero field the values X = −2, −1 and 1 give

F = 0:   E/h = 2c + 5d = 518 kHz;
F = 1:   E/h = c − 5d/2 = −31 kHz;
F = 2:   E/h = −c + d/2 = −85 kHz.

The states with F = 0 and F = 1 have no partner of equal F in another odd level. Those with F = 2 couple to J = 3, which lies higher by 10hB_r, through the element (3√6/2)hd given by (13). To lowest order in 1/B_r their shift is −27d²/(20B_r) = −0.00252 Hz in frequency, less than a millionth of d in magnitude.

In a strong field I use the states |m_I, m_J⟩. The Hamiltonian conserves m_I + m_J, so its off-diagonal elements join states whose Zeeman frequencies differ by a nonzero multiple of ν_I − ν_J. I assume |ν_I − ν_J| ≫ |c|, d and keep the diagonal elements.

The mean of X is m_I m_J. In a state of definite m_J the mean of Q is symmetric about z, with ⟨Q_xx⟩ = ⟨Q_yy⟩ = −⟨Q_zz⟩/2 and no off-diagonal components. The mean of (7) is therefore (1/2)(3m_I² − 2)⟨3cos²θ − 1⟩. With (4) and (6) at J = 1,

E/h = −ν_I m_I − ν_J m_J − c m_I m_J + (d/2)(3m_I² − 2)(3m_J² − 2).   (15)

For ν_I > 0, nuclear resonance absorption takes m_I to m_I − 1 at fixed m_J. The line lies at ν_I + δ, with

δ = c m_J − (3d/2)(2m_I − 1)(3m_J² − 2),   (16)

where m_I = 1 or 0 labels the initial state. A beam of molecules that do not collide therefore has six nuclear resonance lines:

m_I = 1, m_J = +1:   δ = c − 3d/2 = 27 kHz;
m_I = 1, m_J = 0:   δ = 3d = 174 kHz;
m_I = 1, m_J = −1:   δ = −c − 3d/2 = −201 kHz;
m_I = 0, m_J = +1:   δ = c + 3d/2 = 201 kHz;
m_I = 0, m_J = 0:   δ = −3d = −174 kHz;
m_I = 0, m_J = −1:   δ = −c + 3d/2 = −27 kHz.

The squared matrix element of I₋ is 2 for both nuclear transitions, so the six lines have equal transition strengths. For assumed Zeeman frequencies ν_I = 400 MHz and ν_J = 60 MHz, numerical diagonalisation of the 9 × 9 matrix (14) gives lines that differ from (16) by at most 0.16 kHz.

5. Collapse of the multiplet by collisions

I add a model of collisions. They are instantaneous, occur at random with the mean rate Γ, and leave J and the nuclear spin state unchanged. Each one draws m_J afresh from its three values with equal probability. I assume Γ ≪ 2π|ν_I − ν_J| and use the diagonal energies (15) between collisions. The coherences of the two nuclear transitions then evolve separately, each at an angular offset ω_m = 2πδ that jumps with m = m_J.

For one transition, let g_m(t) be the part of the signal carried by molecules that are in the state m at time t, and let G be the sum of the three parts. With equal initial weights,

dg_m/dt = (iω_m − Γ)g_m + (Γ/3)G,   g_m(0) = 1/3.

I take the Laplace transform with variable s, solve for each g_m and sum. The transform L(s) of G satisfies L = f(1 + ΓL), so

L(s) = f/(1 − Γf),   f(s) = (1/3) Σ_m 1/(s + Γ − iω_m).   (17)

The absorption at the angular offset ω is Re L(iω), and the poles of L are the roots of Γf = 1.

When Γ is small compared with the differences of the ω_m, one term of f dominates near each pole, and s ≈ iω_m − 2Γ/3. The multiplet survives, and each line has the full width at half height 2Γ/(3π) in frequency.

When Γ is large compared with every |ω_m|, I expand f with z = s + Γ:

f = 1/z + i⟨ω⟩/z² − ⟨ω²⟩/z³ + …

The brackets here denote the average over the three values of m. The averages of m and of 3m² − 2 vanish, so ⟨ω⟩ = 0. The average of their product vanishes too, while their mean squares are 2/3 and 2. For either transition, (16) then gives

σ² = ⟨ω²⟩ = (2π)² (2c²/3 + 9d²/2).   (18)

The condition Γf = 1 becomes z ≈ Γ(1 − σ²/Γ²), so there is a pole at s ≈ −σ²/Γ. Its residue, −f/(Γ df/ds), tends to 1 as Γ grows, which is the whole initial signal. To this order the six lines have merged into one Lorentzian at ν_I, with the full width at half height

Δν = σ²/(πΓ) = (4π/Γ)(2c²/3 + 9d²/2).   (19)

The condition for collapse is thus that Γ greatly exceed both 2π(|c| + 3d/2) and 6πd.

For the model, σ = 9.69 × 10⁵ s⁻¹. At an assumed rate Γ = 10⁴ s⁻¹ each of the six lines is 2.12 kHz wide, less than a tenth of the smallest spacing in the multiplet. A second assumed rate, Γ = 10⁸ s⁻¹, is 79 times the largest |ω_m| and 0.047 times 2π(ν_I − ν_J). At this rate (19) gives a single line 2.99 kHz wide.

6. What each route assumes

Both routes start from a rigid rotor with n·J = 0, two equivalent spin-1/2 nuclei, and the interactions (1) to (3). Both treat H_D to first order within one rotational level. In both, c enters as the coefficient of a field assumed linear in J, while d is fixed by γ and r through (3). Neither restricts the ratio of the Zeeman frequencies to c and d, so (5) covers the zero-field levels and the strong-field multiplet alike.

Route A assumes the Wigner–Eckart theorem and the recurrence for cosθ Y_ℓm. The theorem reduces the whole block to one constant, and the recurrence supplies that constant through (6). From (4) onward the route uses no property of I beyond its commutation rules. The step from (4) to (9) therefore holds for a spin of any size with an interaction of the form (4).

Route B assumes I = 1, which makes 1 − (I·n)² a projector and limits X to three values, so that a quadratic suffices. It also uses the conservation of F by H_D and the properties of harmonic functions. It needs neither the Wigner–Eckart theorem nor the recurrence, and it obtains (6) as an output, so it checks both the sign and the size of the constant κ in Route A. It also supplies the coupling (13) between levels.

The six-line pattern (16) needs the further premise |ν_I − ν_J| ≫ |c|, d. The single line (19) needs, in addition, collisions that randomise m_J without changing J or the nuclear spin state, at a rate in the range |ω_m| ≪ Γ ≪ 2π|ν_I − ν_J|.